# A Closed Charge–Voltage Loop Does Not Prove Ferroelectricity

## Definitions and conventions

A sample lies between two electrodes of area $A$. A voltage $V(t)$ of period $T=1/f$ is applied, and $I(t)$ is the current that enters the upper electrode from the external circuit. A loop tester integrates this current,

$$Q(t)=\int I\,dt ,$$

and plots $Q$, or $Q/A$, against $V$. The integration constant is free. The tester fixes it by centring the loop, so that the largest and smallest values of $Q$ are equal and opposite.

The vertical opening is the full distance between the two branches at $V=0$. Half of it, divided by $A$, is the apparent remanence. The horizontal opening is the full distance between the branches at $Q=0$. Formulas are in SI units; charge per area is quoted in µC/cm².

A ferroelectric has a spontaneous polarization that remains at zero field and can be reversed by a field. The claim to be refuted is that a closed loop with a finite opening shows such a polarization. The weak point is that $Q$ counts all charge that has passed through the external circuit, whether or not it is still stored on the electrodes.

## The counter-example: a capacitor with a leak

Take a linear capacitor $C$ in parallel with an ohmic resistance $R$, driven by $V=V_0\sin\omega t$ with $\omega=2\pi f$. The two branch currents add:

$$I=C\frac{dV}{dt}+\frac{V}{R}.$$

Integration from $t=0$ gives

$$Q(t)-Q(0)=CV_0\sin\omega t+\frac{V_0}{\omega R}\,(1-\cos\omega t).$$

Write $b=V_0/(\omega R)$. The time-dependent part, $CV_0\sin\omega t-b\cos\omega t$, is a single sinusoid with equal and opposite extremes. Centring therefore removes the constant and leaves

$$Q=CV_0\sin\omega t-b\cos\omega t .$$

The first term is $CV$, the charge on the plates. To eliminate time, use $V/V_0=\sin\omega t$ and $(Q-CV)/b=-\cos\omega t$. Squaring and adding gives

$$\left(\frac{V}{V_0}\right)^2+\left(\frac{Q-CV}{V_0/(\omega R)}\right)^2=1 .$$

This is a unit circle that has been stretched and sheared by a linear map, hence an ellipse. It is closed, yet nothing in the circuit switches.

**Vertical opening.** At $\omega t=0$ the voltage passes zero while rising, and $Q=-b$. At $\omega t=\pi$ it passes zero while falling, and $Q=+b$. The opening is

$$\Delta Q=2b=\frac{2V_0}{\omega R}=\frac{V_0}{\pi fR}.$$

The falling branch lies above the rising one, as it does for a switching polarization, so the sense of circulation does not distinguish the two.

**Horizontal opening.** Setting $Q=0$ gives $\tan\omega t=b/(CV_0)=1/(\omega RC)$, so $\sin\omega t=\pm1/\sqrt{1+(\omega RC)^2}$ and

$$\Delta V=\frac{2V_0}{\sqrt{1+(\omega RC)^2}} .$$

For $\omega RC\gg1$ this falls as $1/f$. For $\omega RC\ll1$ it levels off at $2V_0$, while the vertical opening continues to grow as $1/f$.

**Peak charge.** The amplitude of the sinusoid is $Q_{\max}=\sqrt{(CV_0)^2+b^2}=V_0\sqrt{C^2+1/(\omega R)^2}$.

**Area.** Since $dQ=I\,dt$,

$$\oint V\,dQ=\oint CV\,dV+\int_0^T\frac{V^2}{R}\,dt=0+\frac{V_0^2}{R}\,\frac T2=\frac{\pi V_0^2}{\omega R}.$$

The area is the heat produced in the resistor per cycle. No work of polarization reversal is involved.

### Numbers

Let the capacitor be a 10 nm film of amorphous alumina, with relative permittivity roughly 9 and electrode area $10^{-4}$ cm². Its capacitance is 79.7 pF. A 1 MΩ resistor is placed across it, and the amplitude is 2 V. At 1 kHz,

$$b=\frac{2\ \text{V}}{(2\pi\times10^3\ \text{s}^{-1})(10^6\ \Omega)}=3.18\times10^{-10}\ \text{C},$$

and division by $10^{-4}$ cm² gives an apparent remanence of 3.18 µC/cm². The values below were measured on loops obtained by integrating the circuit equation numerically, with 100 Ω added in series. Capacitance, resistance and amplitude are held fixed; charges are in µC/cm².

| $f$ (Hz) | $\omega RC$ | $\Delta Q/A$ | $\Delta V$ (V) | $Q_{\max}/A$ |
|---|---|---|---|---|
| 100 | 0.050 | 63.7 | 3.995 | 31.9 |
| 1000 | 0.501 | 6.37 | 3.577 | 3.56 |
| 10000 | 5.01 | 0.638 | 0.785 | 1.63 |

At all three frequencies the left side of the ellipse equation stayed within 0.01 of unity around the whole simulated loop.

The plate charge at peak voltage is only 1.59 µC/cm². The apparent remanence at 1 kHz is twice that, although at $V=0$ the plates of this circuit hold no charge. The 3.18 µC/cm² has gone through the resistor and cannot be recovered from the sample.

The series resistance $R_s$ has a small effect, which can be derived. The vertical opening is $2V_0\,\mathrm{Re}\,Y_{\rm tot}/\omega$, because the current in phase with $V$ integrates to the cosine term. With $Y=1/R+i\omega C$, the total admittance is $Y/(1+R_sY)\approx Y-R_sY^2$. Its real part is $1/R-R_s(1/R^2-\omega^2C^2)$, so the relative change of the opening is $(R_s/R)[(\omega RC)^2-1]$. At 10 kHz this is $10^{-4}\times(25.1-1)=0.24\,\%$, which accounts for 0.638 in place of 0.637.

## The correct general statement

By the definition of $Q$, a loop closes if and only if $\int_0^TI\,dt=0$. Closure says that no net charge passes per cycle, and nothing more. The following statement shows how wide a class of non-switching samples meets this condition with a finite opening.

**Statement.** Let $I=dq/dt+i$, where the stored charge $q(V)$ is a single-valued function of the voltage and the leak current $i(V)$ is an odd function of the instantaneous voltage, with the same sign as $V$. Let the drive satisfy $V(t+T/2)=-V(t)$, with $V>0$ for $0<t<T/2$. Then:

1. the loop is closed;
2. its vertical opening is $\Delta Q=\int_0^{T/2}i(V(t))\,dt>0$;
3. for a fixed waveform and amplitude, $\Delta Q\propto1/f$;
4. its area is the heat $\int_0^TV\,i\,dt$.

**Proof.** Over one period,

$$Q(T)-Q(0)=q(V(T))-q(V(0))+\int_0^Ti\,dt .$$

The $q$ terms cancel because $V(T)=V(0)$. In the second half-period $V$ takes the opposite values and $i$ is odd, so the two halves of the integral cancel. This proves (1).

For (2), $V(0)=V(T/2)=0$, so the stored charge is the same at both crossings. The difference of $Q$ between them is the leak charge of the half-cycle, which is positive because $i$ is positive there.

For (3), write $V(t)=V_0\,g(s)$ with $s=ft$. Then $dt=ds/f$ and

$$\Delta Q=\frac1f\int_0^{1/2}i\big(V_0\,g(s)\big)\,ds ,$$

where the integral does not contain $f$.

For (4), $\oint V\,dq=\oint V\,q'(V)\,dV=0$, since the integrand is a function of $V$ alone and $V$ returns to its starting value. The leak term remains. ∎

A voltage-dependent capacitance thus bends the loop but does not open it.

**When the drive is offset.** A constant voltage $V_{\rm dc}$ added to the drive of the ohmic circuit breaks the symmetry. The loop then drifts by $V_{\rm dc}T/R=V_{\rm dc}/(fR)$ per cycle. For 10 mV at 1 kHz this is 0.100 µC/cm², or 1.6 % of the vertical opening. Once the sample has settled into a repeating state, failure to close is a sign of net conduction, or of an offset in the tester's own integrator, and says nothing against ferroelectricity. In a first cycle it can also arise because the stored charge or polarization has not yet settled.

**Triangular drive.** The ellipse belongs to the sinusoid. On the rising branch of a triangular wave $dV/dt=4fV_0$, so the leak charge passed since $V=-V_0$ is

$$\int\frac VR\,dt=\frac{1}{4fV_0R}\int_{-V_0}^{V}V'\,dV'=-\frac{V_0}{8fR}\left(1-\frac{V^2}{V_0^2}\right).$$

The falling branch has the opposite sign. The loop consists of two parabolic arcs that meet in points at $\pm V_0$. Its vertical opening is $V_0/(4fR)$, which is 5.00 µC/cm² at 1 kHz, smaller than the sinusoidal value by the factor $\pi/4$. Its area is $2\cdot\frac{V_0}{8fR}\cdot\frac{4V_0}{3}=V_0^2/(3fR)$.

**Non-ohmic leak.** Let $i=(V/R)(1+V^2/V_c^2)$ under sinusoidal drive, where $V_c$ sets the onset of the non-ohmic term. Since $\int_0^\pi\sin\theta\,d\theta=2$ and $\int_0^\pi\sin^3\theta\,d\theta=4/3$,

$$\Delta Q=\frac{2V_0}{\omega R}\left(1+\frac{2V_0^2}{3V_c^2}\right).$$

If the extra term doubles the peak current ($V_c=V_0$), the opening grows by two thirds. It still varies as $1/f$.

## Why a constant opening is not proof either

One might now take a frequency-independent opening as the mark of ferroelectricity. That fails for a linear dielectric with memory. Let one part of the stored charge relax according to $\tau\,dq/dt=cV-q$. Inserting $q=\alpha\sin\omega t-\beta\cos\omega t$ and comparing coefficients gives $\beta=\omega\tau\alpha$ and $\alpha=cV_0-\omega\tau\beta$. Hence

$$\beta=cV_0\,\frac{\omega\tau}{1+\omega^2\tau^2},$$

and this part adds $2\beta$ to the vertical opening. Now let relaxation times be spread evenly in $\ln\tau$, with capacitance $g$ per unit of $\ln\tau$, over a range much wider than the frequencies of interest. With $x=\omega\tau$ and $d\ln\tau=dx/x$,

$$\Delta Q=2gV_0\int_0^\infty\frac{dx}{1+x^2}=\pi gV_0 ,$$

which does not depend on frequency. In terms of a loss tangent defined by $\tan\delta=\pi g/(2C)$, with $C$ held at a reference value, $\Delta Q=2CV_0\tan\delta$. For a rough film value $\tan\delta=0.005$, propagating such a set of relaxations in time gave 0.0159 µC/cm² at 100 Hz, 1 kHz and 10 kHz alike.

## What switching adds, and a sharper test

For comparison, put a simple switching model in parallel with the same $C$ and $R$. It consists of bistable units. Each turns up when $V$ exceeds its threshold and down when $V$ falls below minus that threshold. The thresholds have mean 1.0 V and standard deviation 0.2 V, all lie below the 2 V amplitude, and do not depend on rate. The remanence is $P_r=10$ µC/cm²; these are round numbers, not those of a particular material. At $V=0$ all units are up on the falling branch and down on the rising one, so

$$\Delta Q=2P_rA+\frac{V_0}{\pi fR}.$$

The simulated openings are 83.7, 26.4 and 20.6 µC/cm² at 100 Hz, 1 kHz and 10 kHz. They approach 20 µC/cm² as the leak term dies away. With the amplitude raised further at fixed frequency, the first term stays constant and the second grows in proportion to $V_0$. In real switching the thresholds may depend on rate. The first term is unaffected as long as all of them stay below the amplitude; if some rise above it at high frequency, those units no longer switch and the first term falls.

A pulse sequence removes the steady leak by subtraction. A negative pulse first sets the sample, and two equal positive pulses follow. The charge passed during each positive pulse is recorded from $V=0$ to $V=0$. The linear capacitor contributes nothing, since it returns to its initial charge. A triangular pulse of width $w$ has mean voltage $V_0/2$, so the leak contributes $V_0w/(2R)$ each time. For $w=0.5$ ms this is $5\times10^{-10}$ C, or 5.00 µC/cm². The leaky capacitor gives 5.00 and 5.00; the switching model with leak gives 25.0 and 5.00. The difference is zero in the first case and $2P_r$ in the second.

This test also has limits. If the leak resistance changes from $R_1$ to $R_2$ between the pulses, as in a resistively switching sample, the difference is $\tfrac12V_0w(1/R_1-1/R_2)$ without any ferroelectricity.

Slow linear relaxation leaves a residue as well. A voltage applied a time $s$ earlier contributes to the relaxing charge with weight $g\int_0^\infty e^{-s/\tau}\,d\tau/\tau^2=g/s$. Let $m_n$ be the charge left by one positive pulse $n$ widths after its end, and let the gaps equal the width. The first positive pulse starts at $-m_1$ and ends at $m_0-m_2$. The second starts at $m_1-m_3$ and ends at $m_0+m_2-m_4$. The first charge minus the second is

$$2m_1-2m_2-m_3+m_4 ,$$

which comes to 7.8 % of the opening that the same relaxation produces at 1 kHz. The pulse test suppresses this false signal but does not remove it. In real films, charge trapping or ion motion during the first pulse can also leave a difference if it is not undone before the second. A non-zero difference is evidence for ferroelectric switching only once these effects, changing leaks and slow relaxation have been excluded.

## The example beside a real film

The permittivity and thickness are in the regime of real alumina films, and the peak field of 2 MV/cm is about a quarter of a rough breakdown field. The leak is far from typical of a good film. The shunt carries $2\times10^{-2}$ A/cm² at peak, against a rough $10^{-7}$ A/cm² for the film itself, which is why a separate resistor was assumed. Direct tunnelling, estimated with a 3 eV barrier and an effective mass of 0.3 electron masses, is negligible: a rough semiclassical formula gives $10^{-28}$ A/cm², and an error of several orders of magnitude in its prefactor would not change the conclusion.

A voltage dependence of the capacitance of about 0.2 % at peak does not change the opening, and a stray capacitance of 1.3 % merely adds to $C$. The film's own dielectric loss matters more. Its 0.0159 µC/cm² is 2.5 % of the shunt's opening at 10 kHz, and the two would be equal near 400 kHz. Without series resistance, the total opening would level off above that frequency instead of following $1/f$. With the 100 Ω in series it would rise instead: at 400 kHz $\omega RC=1/\tan\delta=200$, so the series term derived above, $(R_s/R)(\omega RC)^2$ relative to the shunt's opening, is already 4, and its contribution to the opening grows in proportion to $f$ as long as $\omega R_sC\ll1$. Like the single relaxation above, with $\tau=R_sC$, it peaks at $CV_0/A=1.59$ µC/cm² where $\omega R_sC=1$, near 20 MHz, and falls beyond. Where the leak runs through the film itself, the ohmic law is the assumption most in doubt. The cubic example above illustrates the change for one such law: two thirds more opening when the peak current doubles. Other laws give other factors. The full set of values is in the numerical output below.

## Table of computed values

```
film thickness: 10 nm
relative permittivity (rough): 9
electrode area: 1.0e-04 cm2
shunt resistance: 1 Mohm
voltage amplitude: 2.0 V
peak field: 2.0 MV/cm
capacitance: 79.69 pF
plate charge at peak voltage: 1.594 uC/cm2
[100 Hz] omega R C: 0.0501
  vertical opening: 63.656 uC/cm2
  apparent remanence: 31.828 uC/cm2
  horizontal opening: 3.995 V
  peak charge: 31.868 uC/cm2
  heat per cycle: 19998.0 pJ
  shift of opening by Rs: -0.010 %
[1000 Hz] omega R C: 0.5007
  vertical opening: 6.366 uC/cm2
  apparent remanence: 3.183 uC/cm2
  horizontal opening: 3.577 V
  peak charge: 3.559 uC/cm2
  heat per cycle: 1999.8 pJ
  shift of opening by Rs: -0.007 %
[10000 Hz] omega R C: 5.0069
  vertical opening: 0.638 uC/cm2
  apparent remanence: 0.319 uC/cm2
  horizontal opening: 0.785 V
  peak charge: 1.625 uC/cm2
  heat per cycle: 200.5 pJ
  shift of opening by Rs: 0.241 %
drift per cycle, 10 mV offset, 1 kHz: 0.100 uC/cm2
triangular drive opening, 1 kHz: 5.000 uC/cm2
switching model remanence: 10.0 uC/cm2
switching thresholds: 1.0 V, standard deviation 0.2 V
switching + leak opening, 100 Hz: 83.662 uC/cm2
switching + leak opening, 1000 Hz: 26.366 uC/cm2
switching + leak opening, 10000 Hz: 20.637 uC/cm2
pulse width and gap: 0.5 ms each
leaky capacitor, pulses 1 and 2: 5.000, 5.000 uC/cm2
switching + leak, pulses 1 and 2: 25.000, 5.000 uC/cm2
film loss tangent (rough): 0.005
film-loss opening, 100 Hz: 0.0159 uC/cm2
film-loss opening, 1000 Hz: 0.0159 uC/cm2
film-loss opening, 10000 Hz: 0.0159 uC/cm2
film-loss pulse difference / 1 kHz opening: 7.8 %
film loss equals shunt at: 399 kHz
series resistance: 100 ohm
peak field / breakdown field (rough): 0.25
peak shunt current / area: 2.0e-02 A/cm2
film's own leakage (rough): 1e-07 A/cm2
log10 of tunnel current in A/cm2 (rough): -28
capacitance change at peak (rough): 0.2 %
stray / film capacitance (rough): 1.3 %
```
